Why relaxed boron in cubic silicon carbide can scatter phonons so strongly

**A small mass and a large effect**

A model crystal of cubic silicon carbide, set to conduct 400 W/(m K) at 300 K, receives 10²⁰ cm⁻³ boron atoms on carbon sites. If boron differs from carbon in mass alone, the conductivity becomes 399.7 W/(m K). If the bonds also respond to the hole that boron carries, it becomes about 150 W/(m K) in the approximations used here. The mass change, −10.0 %, is the same in both cases.

Three contributions can be separated: the mass change, the change of force constants, and the repeated scattering that can make a force-constant change resonant. The last depends on more than broken symmetry, and the condition will appear as an energy ratio η. In what follows η is a chosen parameter, not a value derived for real boron.

**What has to be compared: the scattering rate**

Let M be the host masses, Φ the host force constants and u the displacements. A defect changes them by ΔM and ΔΦ. The equation of motion (M + ΔM)ω²u = (Φ + ΔΦ)u, with the host terms on the left, is

(Mω² − Φ)u = (ΔΦ − ω²ΔM)u ≡ V u.

Let g = (Mω² − Φ + i0)⁻¹ be the outgoing host response. An incoming wave u₀ then gives u = u₀ + gVu, so u = (1 − gV)⁻¹u₀. The scattering source is

Vu = T u₀,  T = V(1 − gV)⁻¹ = (1 − Vg)⁻¹V.

Take f defects per primitive cell, few and randomly placed. To first order in f, a host mode k, mass-normalised over one cell, has its squared frequency shifted to ω² + f T_kk. Its frequency is therefore ω + f T_kk/(2ω). With time factor exp(−iωt), the energy decays at twice the negative imaginary part:

1/τ = −(f/ω) Im T_kk.

Here f = 0.00207. The rate counts scattering through all angles alike.

**Contribution 1: mass**

For a mass change alone V = −ω²ΔM on the defect site. To lowest order (Born), T is V + VgV, and V is real. Since Im g contains −πδ(ω² − ω′²) for each final mode,

1/τ = (πf/ω)(ω²ΔM)² (1/N) Σ_k′ |u′_B*·u_B|² δ(ω² − ω′²),

where u_B is the mode's displacement at the defect and N the number of cells. The delta function equals δ(ω − ω′)/(2ω), and the density of long waves grows as ω². The powers are −1 + 4 − 1 + 2 = 4, the Rayleigh law ω⁴. The mass change enters squared.

At 7 THz an explicit sum over final modes gives 3.05×10⁻⁵ ps⁻¹ and the T-matrix gives 3.00×10⁻⁵ ps⁻¹. At this frequency lowest order suffices for the mass.

**Contribution 2: force constants from a hole**

Boron has one valence electron fewer than carbon. In the neutral centre this leaves a hole in a threefold degenerate (t2) bonding level, whose states point along directions p, with |p| = 1. Stretching a bond raises the bonding level along it. The hole prefers the highest level, because removing an electron from level λ changes the energy by −λ. The tetrahedral site is therefore unstable.

Let n_i = σ_i/√3 point from boron to its four Si neighbours, with σ_i = (1,1,1), (1,−1,−1), (−1,1,−1), (−1,−1,1). Two kinds of local distortion split the hole level. Stretching all four bonds alike only shifts it and is left out.

- T2 stretches, Q_a = ½ Σ_i σ_ia r_i, with a = x, y, z and r_i = n_i·(u_i − u_B).
- E distortions of the Si cage, Q_θ = Σ_i (−n_ix u_ix − n_iy u_iy + 2n_iz u_iz)/√8 and Q_ε = √(3/8) Σ_i (n_ix u_ix − n_iy u_iy).

Let χ = −g(0) be the static compliance of a coordinate, which includes the give of the whole lattice. The host gives 1/χ_T = 275 N/m and 1/χ_E = 257 N/m. With linear coupling,

E(Q,p) = Σ [Q²/(2χ) − F Q ⟨p|O|p⟩].

O_x has the value 1 in its yz and zy entries, and O_y and O_z follow cyclically. O_θ = diag(−½, −½, 1) and O_ε = (√3/2) diag(1, −1, 0). Setting ∂E/∂Q = 0 gives Q = χF⟨O⟩, hence

E(p) = −½ Σ χF²⟨O⟩².

For p = (1,1,1)/√3 each T2 operator has expectation value 2/3 and the E operators have zero. For p = (0,0,1) only ⟨O_θ⟩ = 1 survives. The trigonal and tetragonal energy gains are

E_T = ½χ_T F_T² × 3 × 4/9 = (2/3)χ_T F_T²,  E_E = ½χ_E F_E²,  η = E_E/E_T.

For η < 1 the trigonal well wins, and one B–Si bond is long.

Next comes the stiffness of this well. There Q_x = Q_y = Q_z = (2/3)χ_T F_T. The matrix O_x + O_y + O_z has eigenvalues 2, −1, −1, so the hole level |a⟩ lies above two others by

Δ = 3F_T × (2/3)χ_T F_T = 2χ_T F_T² = 3E_T.

A further distortion δQ mixes |a⟩ with the lower states |e_m⟩. Second-order perturbation theory raises the top level by Σ_m (c_m·δQ)²/Δ, where the components of c_m are F⟨e_m|O|a⟩. The energy contains −λ, so

δE = −Σ_m (c_m·δQ)²/Δ.

This is a negative force-constant change in two channels. Define s_m = c_m·δQ/F_T. Comparison with ½v s² gives

v = −2F_T²/Δ = −1/χ_T.

The coupling strength has cancelled. A weaker coupling mixes the levels less, but its smaller displacement also leaves a smaller gap Δ, which makes mixing easier. The two effects compensate. In this linear model a small relaxation does not mean a small force-constant change, provided Δ stays far above the phonon quantum. Otherwise the hole no longer follows the atoms and the static v does not apply.

For e₁ = (1,−1,0)/√2 the T2 matrix elements are (−1, 1, 0)/√6, with squares summing to 1/3. The E elements are 0 and 1/√2, with squares summing to 1/2. The threefold axis makes the second channel equivalent. The remaining fraction of static stiffness is

r = 1 − v g_s(0) = 1 − (2/Δ)(χ_T F_T²/3 + χ_E F_E²/2).

Insert χ_T F_T² = 3E_T/2, χ_E F_E² = 2E_E and Δ = 3E_T:

r = 1 − (2/(3E_T))(E_T/2 + E_E) = (2/3)(1 − η).

For η = 0.7 this is 0.200. Numerical relaxation followed by finite differences of the energy also gives 0.2000, and the value is unchanged when E_T is reduced from 0.5 eV to 0.005 eV. The lower value tests only the static algebra: its gap Δ of 15 meV is too small for the hole to follow the atoms.

**Why force constants can outweigh the mass even without resonance**

For a long wave of speed c and displacement u, the strain is of order ωu/c and a local distortion is of order dωu/c, with d the bond length. The force-constant term is then of order (1/χ_T)d²ω²u²/c², and the mass term is |ΔM|ω²u². Their ratio does not depend on frequency:

d²/(χ_T |ΔM| c²).

With d = √3a/4 = 0.189 nm, |ΔM| = 1.20 u and the longitudinal speed c = 10.5 km/s, the numerator is 9.8×10⁻¹⁸ J and the denominator 2.2×10⁻¹⁹ J. The ratio is about 44. Rates go as its square, about 2000, before geometric factors are included. For η = 0.7 the full Born calculation gives a rate ratio of about 500 at 5.11 THz. The geometric factors depend on η: at η = 0, treated below, long waves drive the soft channels so weakly that almost all of this advantage is lost.

**Contribution 3: resonance**

In one soft channel, with the small mass term left aside, T = v/D with D(ω) = 1 − v g_s(ω). The host response is

g_s(ω) = (1/N) Σ_k |s_k|²/(ω² − ω_k² + i0).

At low frequency few modes lie below ω, and they drive the soft channel weakly. To order ω², −Re g_s = (1/N) Σ_k |s_k|²(1/ω_k² + ω²/ω_k⁴), which grows with ω. Because v is negative, v g_s is positive and grows too, so Re D starts at r and falls. If the ω² term dominates up to the zero at ω_r,

Re D ≈ r(1 − ω²/ω_r²).

The calculated zero lies at ω_r/2π = 5.11 THz. At 3 THz the formula gives D = 0.200 × (1 − 0.345) = 0.131, so repeated scattering should multiply the Born rate by 1/D² ≈ 58. The calculated factor is 59.

At the zero only Im D remains, which is the leakage of the local motion into lattice waves. The rates there are:

- mass change only: 7.9×10⁻⁶ ps⁻¹
- mass and soft force constants, Born: 4.0×10⁻³ ps⁻¹
- mass and soft force constants, full T-matrix: 0.30 ps⁻¹
- the same with the sign of v reversed: 9.9×10⁻⁴ ps⁻¹

The force constants contribute a factor of about 500 and repeated scattering a further 75, together about 38,000. The factor 75 corresponds to |D| ≈ 1/√75 = 0.115. The reversed sign is a control with the same size of perturbation. Since Re(v g_s) = 1 at the zero, reversal makes D ≈ 2 and should leave a quarter of the Born rate, as it does. The perturbation itself is not resonant; the crystal's response to it is.

**Weighing the contributions in the heat flow**

The conductivity sums mode heat capacity C, velocity v_x and lifetime:

κ = (1/(N V_cell)) Σ C v_x² τ,  1/τ = Aω² + 1/τ_defect.

A is set by the clean value of 400 W/(m K) and then held fixed. Defect rates are averaged over modes of equal frequency. This understates the conductivity, because modes that barely drive the soft channels carry more heat than the average rate allows. For η between 0.4 and 0.85 the error is a few tens of W/(m K), which does not change the order of the contributions. At 5.11 THz the intrinsic rate is 0.0166 ps⁻¹, so boron shortens the lifetime from about 60 ps to 1/(0.0166 + 0.299) ≈ 3.2 ps.

With η = 0.7 the losses of conductivity are:

- mass change only: 0.3 W/(m K)
- sign-reversed force constants: 31 W/(m K)
- soft force constants: about 250 W/(m K)

Even the non-resonant control costs about a hundred times more than the mass. Softness multiplies that loss by a further factor of eight.

**A second case: relaxation without a low resonance**

At η = 0 the site still relaxes trigonally and r = 0.667, yet the conductivity is 398 W/(m K). For a defect frozen in one well, broken symmetry alone does little; hopping between the wells is considered below. At η = 0.4 it is 263 W/(m K), although the first zero of Re D lies near 21.6 THz. Strong scattering therefore does not require a zero at low frequency. It needs a small D and soft channels that long waves drive strongly: near 5 THz, 1/|D|² is about 12 at η = 0.4 against 2.4 at η = 0, and the Born rate exceeds the mass rate by about 180 against about 3. At η = 0.85 the zero falls to 3.25 THz and the conductivity to 112 W/(m K).

Part of the contrast lies in how a long wave drives the two kinds of distortion. Apply a shear ε_yz = ε_zy = e to the host, and let the Si sublattice shift by δ along x. With A = 2de/3 and B = δ/√3, every bond stretches by σ_ix(A + B). The host energy is of Keating type: ½·3α r² per bond and ½·(3β/4)q² per bond angle, with q = n_i·u_j + n_j·u_i for neighbours displaced relative to the central atom. At each atom two of the six angles have |q| = 2|A − B|, and the other four have q = 0. The energy per cell is

6α(A + B)² + 6β(A − B)².

Setting the derivative with respect to B to zero gives α(A + B) = β(A − B), so

A + B = 2βA/(α + β).

For α = 80 N/m and β = 25 N/m the shift removes about half of the stretch, leaving Q_x = 2(A + B) = 0.63de. A tetragonal strain e·diag(−½, −½, 1) gives Q_θ = √2 de = 1.41de, and no sublattice shift can reduce it, because Σ_i n_i = 0. At equal strain magnitude (√2e and √1.5e respectively), the squared response is 0.20d² for T2 and 1.33d² for E.

Long waves thus drive the E distortion much more strongly, and its share of the soft channels grows with η. That this, together with the smaller r, accounts for most of the change between η = 0 and 0.4 is a conjecture: the two effects were not separated in the conductivity.

**Where the harmonic picture strains**

Between two trigonal wells the hole passes through p = (1,1,0)/√2, where ⟨O_z⟩ = 1, ⟨O_θ⟩ = −½ and the rest vanish. The energy there is −½χ_T F_T² − ⅛χ_E F_E² = −¾E_T − ¼E_E. The barrier is

E_T − ¾E_T − ¼E_E = ¼E_T(1 − η) = ¼ × 500 meV × 0.3 = 37.5 meV.

The factor 1 − η that makes the well soft also makes its barrier low. Two soft modes of quantum 21.1 meV have a zero-point energy of 21.1 meV, more than half the barrier, and kT is 25.9 meV. The limit η → 1 therefore lies outside the harmonic theory: r tends to zero, but so does the barrier that defines the well. Already at η = 0.85 the barrier is only 19 meV, below kT, so that case shows a trend and no more.

With three exits and attempt frequency 5.11 THz, thermal hopping is estimated at 3 × 5.11 × exp(−37.5/25.9) = 3.6 ps⁻¹. Adding it as damping of the soft channels changes the conductivity from 150 to 144 W/(m K). This sizes the broadening only. Hopping also absorbs phonons in a way the frozen-well calculation omits. The four wells have ⟨O_a⟩ = ±2/3, so a T2 distortion shifts their energies and the populations follow with a lag. In a sudden-jump (Debye) estimate each T2 channel gains −(4/9)(F_T²/kT)/(1 − iω/γ), with γ equal to 4/3 of the hopping rate and (4/9)F_T²/kT ≈ 13/χ_T. At η = 0.7 this gives roughly 0.016 ps⁻¹ at 2 THz, six times the intrinsic rate, and lowers the conductivity by several tens of W/(m K). With the same attempt frequency it costs a few tens of W/(m K) even at η = 0. The estimate is rough, because jumps are not sudden on the scale of a 5 THz period. Tunnelling and the anharmonic shape of the well remain untreated.

The other approximations weigh differently. The gap of 1.5 eV is far above the phonon quantum, so the hole follows the atoms. The long bond stretches by 0.021 nm, or 11 % of its length, which is large for linear coupling. Below 3 THz the defect rate is continued as ω⁴ from its value at 3 THz. Since D rises towards r at lower frequency, this overstates the scattering there, most of all at η = 0.85, where the resonance lies close to 3 THz: the conductivity is understated by about 10 W/(m K) at η = 0.7 and 20 W/(m K) at η = 0.85. Without this continuation, with mode-resolved rates and a finer sampling of long waves, the frozen-well values for η = 0.4, 0.7 and 0.85 lie near 290, 200 and 165 W/(m K).

**The model beside real silicon carbide**

The lattice constant is that of cubic SiC, and the clean conductivity is a rough room-temperature value for good crystals. The model's optical frequency of 27.6 THz is somewhat high against roughly 24 THz for the real transverse mode, but optical modes carry only 0.3 % of the model's clean heat flow. A boron density of 10²⁰ cm⁻³ is heavy doping, and real boron may also occupy silicon sites, to which this calculation does not apply.

The least certain inputs are E_T and η. Varying η from 0 to 0.85 moves the calculated conductivity from 398 to 112 W/(m K), so 150 W/(m K) is not a prediction for a real wafer. Charge state matters as well. If the acceptor energy is taken as 0.3 eV, the hole mass as the free-electron mass and the acceptor degeneracy factor as four, and if there are no compensating donors, about 0.08 % of the boron is ionised at 300 K. The value 0.3 eV is commonly assigned to boron on silicon sites; boron on carbon is usually given a deeper level, which would ionise less. An isolated-acceptor estimate is also doubtful at this density. Donors that fill the holes would remove the soft channels. If the remaining springs equal those of the host, as assumed here, full compensation would return the boron to mass-only scattering (399.7 W/(m K)), to which the donors add their own: an equal density of nitrogen on carbon sites costs about another 1 W/(m K) by its mass. The numerical output below lists the inputs and results.

Table of computed values

```
lattice constant                         0.436 nm
Keating stretch, bend constants          80, 25 N/m
masses C, Si, B                          12.011, 28.085, 10.81 u
relative mass change B on C              -10.0 %
boron density                            1.0e+20 cm^-3
boron per primitive cell                 2.072e-03
temperature                              300 K
host zone-centre optical frequency       27.60 THz
host [100] longitudinal sound speed      10518 m/s
host C11                                 356 GPa
static stiffness 1/chi_T                 275.1 N/m
static stiffness 1/chi_E                 257.3 N/m
trigonal relaxation energy E_T           0.50 eV
energy ratio eta                         0.70
softening r, numerical Hessian           0.2000
softening r, formula                     0.2000
supercell T-matrix residual              3.7e-14
resonance frequency                      5.11 THz
resonance quantum                        21.1 meV
rates at the resonance frequency:
  mass change only                       7.878e-06 1/ps
  mass and soft force constants          2.986e-01 1/ps
  force-constant sign reversed           9.939e-04 1/ps
  lowest order (Born), soft constants    3.961e-03 1/ps
  intrinsic                              1.658e-02 1/ps
  ratio soft / mass only                 37908
ratio soft / mass only at 3 THz          30471
ratio soft / Born at 3 THz               59.1
mass rate at 7 THz, T-matrix             3.002e-05 1/ps
mass rate at 7 THz, final-state sum      3.050e-05 1/ps
conductivity, clean (set)                400.0 W/(m K)
conductivity, mass change only           399.7 W/(m K)
conductivity, soft force constants       150.5 W/(m K)
conductivity, sign reversed              368.7 W/(m K)
conductivity, wider spectral smoothing   148.2 W/(m K)
eta 0.00: r 0.667, zero of Re(1-vg) 21.35 THz, conductivity 398.4 W/(m K)
eta 0.40: r 0.400, zero of Re(1-vg) 21.59 THz, conductivity 263.2 W/(m K)
eta 0.70: r 0.200, zero of Re(1-vg) 5.11 THz, conductivity 150.5 W/(m K)
eta 0.85: r 0.100, zero of Re(1-vg) 3.25 THz, conductivity 112.4 W/(m K)
neglected effects:
  barrier between wells                  37.5 meV
  zero-point energy of two soft modes    21.1 meV
  thermal energy kT                      25.9 meV
  estimated hopping rate                 3.60 1/ps
  conductivity with hopping damping      144.0 W/(m K)
  hole-level gap (adiabaticity)          1.50 eV
  stretch of the long B-Si bond          0.0209 nm
  stretch relative to bond length        11.1 %
  acceptor energy for sizing (rough)     0.30 eV
  ionised fraction of boron              0.076 %
  optical share of clean conductivity    0.3 %
```
